## Effective threshold of a laterally graded channel

### Premises and sign convention

A p-channel MOSFET has a channel of length $L$ and width $W$, with $y=0$ at the source and $y=L$ at the drain. All voltages and currents are written as positive magnitudes:

- $V_G$ is the source-to-gate voltage and $V_{DS}>0$ the source-to-drain voltage.
- $V(y)$ is the fall of the hole quasi-Fermi potential from the source to the point $y$, so $V(0)=0$ and $V(L)=V_{DS}$. Its gradient $dV/dy$ is called the driving field.
- $V_T(y)$ is the local threshold magnitude, a smooth function of position that does not depend on $V$.

The mobility $\mu$ and the oxide capacitance per area $C_{ox}$ are uniform. The hole sheet charge follows the square-law model, $Q=C_{ox}u$, with the local overdrive

$$u(y)=V_G-V_T(y)-V(y).$$

The steady current $I_D=W\mu Q\,dV/dy$ is the same at every $y$, because no carriers leave the channel between source and drain. With $j=I_D/(W\mu C_{ox})$,

$$j=u\,\frac{dV}{dy}. \tag{1}$$

### Effective threshold below saturation

Let $u>0$ along the whole channel. Integrating (1) over $y$ from $0$ to $L$ gives

$$jL=\int_0^{V_{DS}}\left[V_G-V_T(y(V))-V\right]dV
=V_GV_{DS}-\frac{V_{DS}^2}{2}-\int_0^{V_{DS}}V_T(y(V))\,dV .$$

The effective threshold $V_{T,\mathrm{eff}}$ is defined as the threshold of a uniform channel that carries the same current at the same voltages:

$$jL=(V_G-V_{T,\mathrm{eff}})V_{DS}-\frac{V_{DS}^2}{2}. \tag{2}$$

Comparison of the two expressions yields

$$V_{T,\mathrm{eff}}=\frac{1}{V_{DS}}\int_0^{V_{DS}}V_T\,dV=\frac{1}{V_{DS}}\int_0^L V_T(y)\,\frac{dV}{dy}\,dy. \tag{3}$$

The threshold is thus averaged with the driving field as weight. Here $V(y)$ is the potential in the graded channel itself.

Now let $V_T(y)=V_{Tr}+\delta(y)$, with constant $V_{Tr}$ and small $\delta$. By (1), position as a function of potential is

$$y(V)=\frac1j\int_0^V\left[V_G-V_T-V'\right]dV',$$

so $\delta$ changes $y(V)$ by an amount of first order. This changes $\delta(y(V))$ by an amount of second order. To first order, the potential $V_0(y)$ of the uniform channel may therefore be used:

$$V_{T,\mathrm{eff}}-V_{Tr}=\frac{1}{V_{DS}}\int\delta(y)\,dV_0. \tag{4}$$

### Effective threshold in saturation

In saturation the current is taken to stay at its pinch-off value, for which $u(L)=0$. The potential at the drain end is then $V_G-V_T(L)=U-\delta(L)$, where $U=V_G-V_{Tr}$, and

$$jL=\int_0^{U-\delta(L)}\left[U-V-\delta(y(V))\right]dV .$$

Moving the upper limit to $U$ changes the integral at second order, since the limit moves by $\delta(L)$ and the integrand there is itself of first order. Hence, to first order,

$$jL=\frac{U^2}{2}-\int_0^U\delta\,dV_0 .$$

The uniform channel with the same saturation current obeys $jL=(V_G-V_{T,\mathrm{eff}})^2/2$, which is $U^2/2-U(V_{T,\mathrm{eff}}-V_{Tr})$ to first order. Equation (4) therefore holds in saturation with $V_{DS}$ replaced by $U$.

### Linear grading to first order

Let $V_T=V_{Tm}+s(y-L/2)$, so that $V_{Tm}$ is the threshold at mid-channel, and take $V_{Tr}=V_{Tm}$. In the uniform channel $du=-dV_0$, and (1) becomes $u\,du/dy=-j$. Hence $u^2$ falls linearly from $U^2$ at the source to $U_D^2$ at the drain, with $U_D=U-V_{DS}$:

$$\frac{y}{L}=\frac{U^2-u^2}{U^2-U_D^2}.$$

The field-weighted mean position is

$$\frac{\bar y}{L}=\frac{1}{U-U_D}\int_{U_D}^{U}\frac{U^2-u^2}{U^2-U_D^2}\,du=\frac{2U+U_D}{3(U+U_D)} .$$

Subtracting $1/2$ and inserting the result in (4) gives

$$V_{T,\mathrm{eff}}-V_{Tm}=s\left(\bar y-\frac L2\right)=\frac{sL}{6}\,\frac{U-U_D}{U+U_D}=\frac{sL}{6}\,\frac{V_{DS}}{2U-V_{DS}}. \tag{5}$$

In saturation $U_D=0$, so $\bar y=2L/3$ and the shift is $sL/6$. Interchanging source and drain replaces $s$ by $-s$. The two directions of operation then have shifts $+sL/6$ and $-sL/6$, and their effective thresholds differ by $|s|L/3$.

### Linear grading of any strength

Let $V_T=V_{T0}-gy$ with $g\neq0$ of either sign. Then $u=V_G-V_{T0}+gy-V$, and (1) gives

$$\frac{du}{dy}=g-\frac{j}{u}=\frac{gu-j}{u}. \tag{6}$$

The end values are $u_0=V_G-V_{T0}$ and $u_L=u_0+gL-V_{DS}$. If $gu_0\neq j$, then $gu-j$ keeps its sign along the channel, because a solution of (6) with $u>0$ cannot meet the constant solution $u=j/g$. Separation of variables is then allowed. With

$$\frac{u}{gu-j}=\frac1g+\frac{j}{g}\,\frac{1}{gu-j},$$

integration from $u_0$ to $u_L$ yields

$$L=\frac{u_L-u_0}{g}+\frac{j}{g^2}\ln\frac{gu_L-j}{gu_0-j}. \tag{7}$$

This equation fixes $j$ implicitly. Multiplying by $g$ and using $gL-(u_L-u_0)=V_{DS}$ gives the shorter form

$$\frac{j}{g}\ln\frac{gu_L-j}{gu_0-j}=V_{DS}. \tag{8}$$

Solving (8) for the difference $u_0-j/g$ gives

$$u_0-\frac jg=\frac{u_L-u_0}{e^{gV_{DS}/j}-1}. \tag{9}$$

### The slope that makes the driving field uniform

Choose $g=V_{DS}/L$. Then $u_L=u_0$. If $j$ differed from $gu_0$, the right side of (6) would keep one sign and $u$ could not return to its initial value. Therefore

$$j=gu_0,\qquad u(y)=u_0,\qquad \frac{dV}{dy}=\frac{j}{u_0}=g=\frac{V_{DS}}{L}.$$

This is also the limit of (9) as $u_L\to u_0$. The fall of the threshold magnitude compensates the rise of $V$ at every point, so both the hole charge and the driving field are uniform. The weight in (3) is then constant, and

$$V_{T,\mathrm{eff}}=V_{T0}-\frac{V_{DS}}{2}, \tag{10}$$

which is the mid-channel threshold $V_{Tm}$. Substituting (10) in (2) returns $jL=u_0V_{DS}$, in agreement with $j=gu_0$.

### Numerical illustration: a graded SiGe pMOSFET

Consider a model SiGe p-channel transistor whose composition grading is assumed to produce the linear threshold profile with $g=V_{DS}/L$. The bias is $V_G=$ 1.4 V and $V_{DS}=$ 0.4 V. The assumed device parameters are $V_{T0}=$ 0.6 V, $L=$ 1000 nm and $W\mu C_{ox}/L=$ 1 mA/V².

**Forward operation.** The overdrive is $u_0=$ 0.800 V at every point, and the driving field is 4.00 × 10⁵ V/m. The threshold magnitude falls to 0.200 V at the drain. The current is

$$I_D=\frac{W\mu C_{ox}}{L}\,u_0V_{DS},$$

that is, 0.320 mA, and (10) gives $V_{T,\mathrm{eff}}=$ 0.400 V.

**Reverse operation.** Source and drain are interchanged, with $V_G$ and $V_{DS}$ now measured from the new source and the threshold at each point unchanged. The threshold magnitude starts at $V_{T0}-V_{DS}$ and rises with slope $+V_{DS}/L$. The end overdrives, with $u_0$ still denoting the forward value, are $u_0+V_{DS}$ at the new source and $u_0-V_{DS}$ at the new drain. Replacing $g$ by $-g$ in (8) and writing $w=j/g$ with $g=V_{DS}/L$ gives

$$w\ln\frac{u_0+V_{DS}+w}{u_0-V_{DS}+w}=V_{DS}.$$

The numerical root is $w=$ 0.7653 V. Since $jL=wV_{DS}$, the current is 0.306 mA, less than in forward operation. Equation (2) gives $V_{T,\mathrm{eff}}=V_G-V_{DS}/2-w=$ 0.435 V.

**Comparison with the first-order result.** The effective thresholds of the two directions differ by $u_0-w=$ 34.7 mV. For (5), the mid-channel overdrive is $U=u_0+V_{DS}/2$, so $2U-V_{DS}=2u_0$. With $s=\pm V_{DS}/L$, the predicted difference is

$$2\cdot\frac{V_{DS}}{6}\cdot\frac{V_{DS}}{2u_0}=\frac{V_{DS}^2}{6u_0},$$

or 33.3 mV. This agrees with the full solution to within a tenth. Terms of even order in $s$ are equal in the two directions and cancel in the difference. In the forward direction alone, (5) predicts a shift of −16.7 mV from the mid-channel threshold, whereas (10) gives zero, so the higher-order terms cancel the first-order shift there.